# Transverse motion in resonant tunnelling through barriers of heavier mass

**The problem.** A double-barrier structure is layered along $z$. A well of width $w$ lies between two barriers of thickness $b$ and height $V_0$, with thick contacts outside. Well and contacts have effective mass $m_w$ and band edge $V=0$; the barriers have mass $m_b$. The electron obeys the one-band Hamiltonian

$$H=-\frac{\hbar^2}{2}\nabla\cdot\frac{1}{m(z)}\nabla+V(z),$$

with $\psi$ and $(1/m)\,\partial\psi/\partial z$ continuous at each interface. Bands are parabolic, there is no bias, interfaces are flat and nothing scatters. For an in-plane wave vector of magnitude $k$, write

$$\varepsilon=\frac{\hbar^2k^2}{2m_w},\qquad r=\frac{m_w}{m_b},\qquad E_z=E-\varepsilon .$$

Here $E$ is the total energy and $E_z$ the longitudinal energy, the part that a contact electron carries in its motion along $z$. The question is whether the lowest resonance, described by its position in $E_z$ and its width $\Gamma$, depends on $k$.

## (a) Which potential governs the motion along $z$?

**Solution.** The structure is uniform in the plane, so $k$ is conserved and $\Psi=e^{i\mathbf k\cdot\boldsymbol\rho}\psi(z)$. Two in-plane derivatives give $-k^2$, and $m(z)$ does not depend on $\boldsymbol\rho$. Hence

$$-\frac{\hbar^2}{2}\frac{d}{dz}\frac{1}{m(z)}\frac{d\psi}{dz}+\left[V(z)+\frac{\hbar^2k^2}{2m(z)}\right]\psi=E\psi .$$

Subtract $\varepsilon\psi$ from both sides. The right side becomes $E_z\psi$. In the well and contacts the bracket becomes $0+\varepsilon-\varepsilon=0$. In the barriers $\hbar^2k^2/2m_b=r\varepsilon$, so the bracket becomes

$$V_{\rm eff}=V_0+r\varepsilon-\varepsilon=V_0-(1-r)\varepsilon .$$

For $m_b>m_w$ we have $r<1$, and the effective barrier falls as the in-plane momentum grows. The in-plane motion costs less kinetic energy in the heavier material, and the difference is available to the motion along $z$. For $r=1$ the $k$-dependence vanishes; for $r<1$ a barrier remains while $\varepsilon<V_0/(1-r)$.

The comparison is made at fixed $E_z$. On the scale of total energy the barrier edge $V_0+r\varepsilon$ rises with $k$, but more slowly than the contact edge $\varepsilon$. At fixed total energy the decay constant in the barrier would grow, since there $\kappa^2=2m_b(V_0-E)/\hbar^2+k^2$.

## (b) Find the ground level of the closed well and the probability of being in the barriers.

**Solution.** Let $b\to\infty$ first, and put $z=0$ at the well centre. Define

$$q^2=\frac{2m_wE_z}{\hbar^2},\qquad \kappa^2=\frac{2m_b(V_{\rm eff}-E_z)}{\hbar^2},\qquad \eta=\frac{\kappa\,m_w}{q\,m_b}.$$

The ground state is even: $\psi=\cos qz$ in the well and $\psi=\cos(qw/2)\,e^{-\kappa(|z|-w/2)}$ outside. Continuity of $\psi'/m$ at $z=w/2$ gives

$$-\frac{q}{m_w}\sin\frac{qw}{2}=-\frac{\kappa}{m_b}\cos\frac{qw}{2}
\quad\Rightarrow\quad \tan\frac{qw}{2}=\eta .$$

For $0<qw/2<\pi/2$ the left side rises from zero with $E_z$, while $\eta$ falls from infinity and reaches zero at $E_z=V_{\rm eff}$. There is therefore one such solution for any $V_{\rm eff}>0$.

From the tangent, $\cos^2(qw/2)=1/(1+\eta^2)$ and $\sin qw=2\eta/(1+\eta^2)$. The well contributes to the norm

$$\int_{-w/2}^{w/2}\cos^2qz\,dz=\frac w2+\frac{\sin qw}{2q}=\frac w2+\frac{\eta}{q(1+\eta^2)} .$$

Each barrier contributes $\cos^2(qw/2)/2\kappa$. The norm $N$ and the barrier probability $P$ are then

$$N=\frac w2+\frac{\eta}{q(1+\eta^2)}+\frac{1}{\kappa(1+\eta^2)},\qquad
P=\frac{1}{\kappa(1+\eta^2)N}.$$

## (c) How does the level move with $\varepsilon$?

**Solution.** Let $\varphi$ be the real normalized state and $U(z)$ the effective potential. Integration by parts, with continuous flux at the interfaces, gives

$$E_z=\int\left[\frac{\hbar^2}{2m}\varphi'^2+U\varphi^2\right]dz .$$

Differentiate with respect to $\varepsilon$ and write $\chi=d\varphi/d\varepsilon$. The terms containing $\chi$ are

$$2\int\left[\frac{\hbar^2}{2m}\varphi'\chi'+U\varphi\chi\right]dz
=2E_z\int\varphi\chi\,dz=E_z\frac{d}{d\varepsilon}\int\varphi^2dz=0 .$$

The first equality integrates by parts and uses the Schrödinger equation; the last uses fixed normalization. What remains is the change of $U$, which is $-(1-r)$ in the barriers and zero elsewhere:

$$\frac{dE_z}{d\varepsilon}=-(1-r)P .$$

The level sinks when $m_b>m_w$. The gap $D=V_{\rm eff}-E_z$ changes at the rate

$$\frac{dD}{d\varepsilon}=-(1-r)+(1-r)P=-(1-r)(1-P)<0 .$$

So the barrier top comes down faster than the level, and $\kappa$ falls.

For the total energy, $dE/d\varepsilon=1-(1-r)P=(1-P)+rP$. Since $\varepsilon=\hbar^2k^2/2m_w$, this reads

$$\frac{dE}{d(k^2)}=\frac{\hbar^2}{2}\left[\frac{1-P}{m_w}+\frac{P}{m_b}\right].$$

The inverse in-plane mass is thus the average of the two inverse masses, weighted by where the electron is.

Two limits show the range of the effect.

*Wide well.* As $w$ grows, $q\to\pi/w$, $\eta\to\kappa m_ww/(\pi m_b)$ and $N\to w/2$. Then

$$P\to\frac{2}{w\kappa\eta^2}=\frac{2\pi^2m_b^2}{m_w^2\kappa^3w^3},$$

and the level hardly responds to the barrier. The limit is approached slowly: for the parameters of part (f) the true $P$ is 0.34 of this value at $w=10$ nm, 0.70 at 30 nm and 0.90 at 100 nm.

*Narrow well.* For small $w$, $\tan(qw/2)\simeq qw/2$, so $\kappa\simeq m_bq^2w/2m_w=m_bwE_z/\hbar^2\simeq m_bwV_{\rm eff}/\hbar^2$. Also $\eta\simeq qw/2\to0$ and $\eta^2/\kappa\simeq rw/2$, hence $N\simeq1/\kappa+(1-r/2)w$. Since $1/P=\kappa(1+\eta^2)N=1+\kappa\eta/q+\kappa w(1+\eta^2)/2$, we get $P\simeq1/(1+\kappa w)\to1$. The level then follows the barrier top almost one for one.

## (d) Open the well. What is the width of the resonance?

**Solution.** With finite $b$ the state leaks out. Its energy is $E_r-i\Gamma/2$, so with the time factor $e^{-iEt/\hbar}$ the probability decays as $e^{-\Gamma t/\hbar}$. To leading order $\Gamma/\hbar$ is the outward flux divided by the norm.

Let $x$ be the distance into the right barrier from the well. There

$$\psi=Ae^{-\kappa x}+Ge^{\kappa x},$$

and beyond $x=b$ there is only an outgoing wave $e^{iqx}$. Matching $\psi'/m$ to $\psi$ at $x=b$ gives

$$\frac{\kappa}{m_b}\left(-Ae^{-\kappa b}+Ge^{\kappa b}\right)=\frac{iq}{m_w}\left(Ae^{-\kappa b}+Ge^{\kappa b}\right).$$

Divide by $q/m_w$ and collect terms:

$$Ge^{\kappa b}(\eta-i)=Ae^{-\kappa b}(\eta+i).$$

The amplitude at the outer face is therefore

$$\psi(b)=Ae^{-\kappa b}\left[1+\frac{\eta+i}{\eta-i}\right]=Ae^{-\kappa b}\frac{2\eta}{\eta-i}.$$

Since $G/A$ is of order $e^{-2\kappa b}$, we may use the closed-well value $A^2=1/(1+\eta^2)$. Then

$$|\psi(b)|^2=\frac{4\eta^2}{(1+\eta^2)^2}e^{-2\kappa b}.$$

The flux through one face is $(\hbar q/m_w)|\psi(b)|^2$, and there are two faces. Hence

$$\Gamma=\hbar\,\frac{2(\hbar q/m_w)|\psi(b)|^2}{N}
=\frac{8\hbar^2q}{m_w}\,\frac{\eta^2}{(1+\eta^2)^2N}\,e^{-2\kappa b}.$$

This requires $e^{-2\kappa b}\ll1$. All of $q,\kappa,\eta,N$ depend on $k$ through $V_{\rm eff}$.

## (e) Does the width grow with in-plane momentum?

**Solution.** The exponent favours growth, because $\kappa$ falls, but the prefactor also changes. Write $\Gamma=Fe^{-2\kappa b}$, where $F$ does not contain $b$, and let a dot denote $d/dV_{\rm eff}$. Part (c) gives $\dot E_z=P$ and $\dot D=1-P$. As $q\propto E_z^{1/2}$, $\kappa\propto D^{1/2}$ and $\eta\propto\kappa/q$,

$$\mu\equiv\frac{\dot q}{q}=\frac{P}{2E_z},\qquad \nu\equiv\frac{\dot\kappa}{\kappa}=\frac{1-P}{2D},\qquad \lambda\equiv\frac{\dot\eta}{\eta}=\nu-\mu .$$

From $\ln F=\ln q+2\ln\eta-2\ln(1+\eta^2)-\ln N+\text{const}$,

$$s\equiv\frac{\dot F}{F}=\mu+2\lambda\,\frac{1-\eta^2}{1+\eta^2}-\frac{\dot N}{N},$$

$$\dot N=\frac{\eta}{q(1+\eta^2)}\left[\lambda-\mu-\frac{2\eta^2\lambda}{1+\eta^2}\right]
-\frac{1}{\kappa(1+\eta^2)}\left[\nu+\frac{2\eta^2\lambda}{1+\eta^2}\right].$$

Since $dV_{\rm eff}/d\varepsilon=-(1-r)$,

$$\frac{d\ln\Gamma}{d\varepsilon}=(1-r)\left(2\kappa\nu b-s\right).$$

For $r<1$ the width grows when

$$b>b_c=\frac{s}{2\kappa\nu}=\frac{sD}{\kappa(1-P)} .$$

A sufficiently thick barrier meets this condition, since $s$ does not depend on $b$. The condition is local in $\varepsilon$ and must hold throughout the range considered. If $b_c$ comes out so small that $e^{-2\kappa b_c}$ is not small, it is no longer a reliable thickness; it then says that the exponent wins wherever the width formula applies.

## (f) Evaluate a GaAs/AlGaAs structure.

Take rough typical values for GaAs with Al$_{0.3}$Ga$_{0.7}$As barriers: $m_w=0.067$ and $m_b=0.092$ electron masses, $V_0=250$ meV, $w=b=5$ nm. Compare $k=0$ with $\varepsilon=30$ meV ($k=0.230$ nm$^{-1}$), holding the structure fixed.

**Solution.** Here $r=0.7283$, so

$$V_{\rm eff}=250-0.2717\times30=241.8\ \text{meV}.$$

*Level.* At $k=0$ the closed well has $E_z=75.80$ meV, $q=0.3651$ nm$^{-1}$, $\kappa=0.6486$ nm$^{-1}$, $\eta=1.2937$ and $P=0.131$. The predicted slope is $-0.2717\times0.131=-0.0356$, or $-1.07$ meV over 30 meV. Solving at $\varepsilon=30$ meV gives 74.72 meV, a shift of $-1.08$ meV; it is slightly larger because $P$ has risen to 0.135. A two-dimensional numerical solution of the original Hamiltonian (finite volumes along $z$, Fourier waves in the plane), in which $V_{\rm eff}$ is never introduced, gives 75.79 and 74.71 meV and the same $P$ at $k=0$.

*Width.* From $E_z=\hbar^2q^2/2m_w$ we have $\hbar^2q/m_w=2E_z/q=415$ meV nm. The norm is $N=2.500+1.325+0.577=4.402$ nm. With $\eta^2=1.674$,

$$\Gamma=\frac{8\times415\times1.674}{(2.674)^2\times4.402}\,e^{-6.486}\ \text{meV}=0.27\ \text{meV}.$$

At $\varepsilon=30$ meV, $\kappa=0.6353$ nm$^{-1}$. The exponential factor alone grows by $e^{10(0.6486-0.6353)}=1.14$.

The complex energies with outgoing waves, found numerically without the thick-barrier approximation, are:

| $\varepsilon$ (meV) | $E_z$ (meV) | $\Gamma$ (meV) |
|---|---|---|
| 0 | 75.77 | 0.269 |
| 10 | 75.41 | 0.281 |
| 20 | 75.04 | 0.293 |
| 30 | 74.68 | 0.305 |

The width grows by a factor 1.13, a little less than the exponent alone gives, because the prefactor falls. The lifetime $\hbar/\Gamma$ drops from 2.44 to 2.16 ps. At $k=0$ the leading-order width differs from the numerical one by 0.035% of the latter.

*Critical thickness.* At $k=0$, $D=174.2$ meV. In eV$^{-1}$, $\mu=0.864$, $\nu=2.494$ and $\lambda=1.630$. These give $\dot N/N=-0.978$ and $s=0.864-0.821+0.978=1.02$, so

$$b_c=\frac{1.02}{2\times0.6486\times2.494}=0.32\ \text{nm}.$$

Here $\kappa b_c=0.2$, outside the range of the formula, so the exponent wins wherever the formula can be used. For $b=3$, 5 and 8 nm the numerical width ratios between $\varepsilon=30$ meV and $k=0$ are 1.07, 1.13 and 1.23, growing with thickness as expected.

*Control.* Setting $m_b=m_w$ removes the level shift to numerical precision. A lighter barrier, $m_b=0.050$, reverses both trends at $b=5$ nm: the level rises by 1.54 meV and the width falls by 11%.

## (g) What does this change in the transmission and the current?

**Solution.** In a symmetric structure, even and odd waves scatter separately with phase factors $S_e$ and $S_o$. A wave incident from one side is half their sum, so the transmission amplitude is $(S_e-S_o)/2$. Near an isolated even resonance, unitarity pairs the pole at $E_r-i\Gamma/2$ with a zero at $E_r+i\Gamma/2$:

$$S_e=S_0\frac{E_z-E_r-i\Gamma/2}{E_z-E_r+i\Gamma/2}.$$

For thick barriers transmission nearly vanishes off resonance, so $S_o\simeq S_0$. The difference $S_e-S_o$ is $-i\Gamma S_0/(E_z-E_r+i\Gamma/2)$, and

$$T(E_z,k)\simeq\frac{\Gamma(k)^2/4}{[E_z-E_r(k)]^2+\Gamma(k)^2/4}.$$

Thus $\Gamma$ is the full width at half maximum. In the example the level shift is four times the width at $k=0$. An electron with $E_z$ at the $k=0$ peak is transmitted completely if $k=0$. If $\varepsilon=30$ meV, the last formula gives

$$T=\frac{1}{1+(2\times1.086/0.305)^2}=0.019;$$

the full scattering calculation gives 0.0205.

The current density sums over both spins and all $k$. Since $2\,d^2k/(2\pi)^2$ becomes $m_w\,d\varepsilon/\pi\hbar^2$ after the angular integral,

$$j=e\int_0^\infty\frac{m_w\,d\varepsilon}{\pi\hbar^2}\int\frac{dE_z}{2\pi\hbar}\,T(E_z,\varepsilon)\,[f_L-f_R],$$

where $f_L$ and $f_R$ are the contact occupations at total energy $E_z+\varepsilon$. For equal masses $T$ leaves the $\varepsilon$ integral, which then merely counts the electrons available at each $E_z$. Here it cannot be taken out. If the occupations vary little over $\Gamma$ and the bias is small enough to leave the structure symmetric, the Lorentzian area $\pi\Gamma/2$ gives the resonant part

$$j\simeq\frac{e\,m_w}{4\pi\hbar^3}\int_0^\infty d\varepsilon\;\Gamma(\varepsilon)\,[f_L-f_R]_{E=E_r(\varepsilon)+\varepsilon}.$$

Transverse energy now enters through the rate $\Gamma(\varepsilon)$ and through the resonance position.

## (h) Would a real GaAs/AlGaAs device show these numbers?

**Solution.** The dimensions and masses are ordinary for such a device, but the parabolic bands are a serious simplification. A two-band estimate replaces the kinetic relation by

$$\frac{\hbar^2(k_z^2+k^2)}{2m}=(E-V)\left[1+\frac{E-V}{E_g}\right],$$

where $k_z$ is the local wave number along $z$. The interface mass becomes $m[1+(E-V)/E_g]$, with the gap parameters $E_g$ set, for this estimate, to 1.42 eV in the well and contacts and 1.80 eV in the barriers. Measuring $E_z$ from the contact edge at the same $k$, the resonance shifts by $-2.7$ meV instead of $-1.1$ meV. Its width falls from 0.355 to 0.344 meV, by 3%, instead of growing by 13%. With these gap parameters the dependence on transverse motion survives, but the growth of the width does not. The sign of the width change is sensitive to them: with 2.0 and 2.5 eV, a weaker nonparabolicity, the same estimate gives a growth of 1%.

The decay constant shows why the growth is lost for the first pair of gap parameters. In this estimate $\hbar^2\kappa^2/2=m_w\varepsilon+m_bD(1-D/E_g)$, with $D=V_0-E$. At $k=0$, $D=250-76.9=173.1$ meV, and the right side is $0.092\times173.1\times0.904=14.4$ in units of $m_e$ meV. At $\varepsilon=30$ meV the contact edge lies at 29.4 meV, so $E=74.2+29.4=103.6$ meV and $D=146.4$ meV. The right side is $2.0+0.092\times146.4\times0.919=14.4$ again. The exponent is practically unchanged, and the prefactor decides.

Other effects matter too. At a contact density of $10^{18}$ cm$^{-3}$ the Fermi energy is 54 meV. A drop of 0.11 V, taken as linear across the 15 nm of barriers and well (0.074 MV/cm; the depletion layer in a collector of this doping would add about 20 mV to the applied bias), brings the level to 19 meV above the emitter edge, so in-plane energies up to about 35 meV are occupied at low temperature. With parabolic bands this bias leaves the shift at $-1.1$ meV and the ratio of total widths at 1.14. The structure is no longer symmetric, however. Writing $\Gamma=\Gamma_L+\Gamma_R$ for escape to emitter and collector, $\Gamma_L/\Gamma=0.11$ and the peak transmission is 0.39. The resonant current then follows $\Gamma_L\Gamma_R/\Gamma$, which grows by a factor 1.10. A mobility $\mu_e$ corresponds to a momentum relaxation time $\tau=m_w\mu_e/e$. Rough mobilities of $10^5$ cm$^2$/Vs at 77 K and $5\times10^3$ cm$^2$/Vs at 300 K give $\hbar/\tau=0.17$ and 3.5 meV, a rough scale for the collision broadening in clean bulk-like material; the latter would blur the shift. In a well this narrow, interface roughness can broaden the level by more than the first value. Widening the well by one monolayer lowers the level by 4.7 meV, more than the momentum effect. Suppose half the in-plane states between the biased level and the Fermi energy were filled. Treated as a thin sheet at the well centre between perfectly screening contacts, the stored charge would raise the potential there by about 26 meV, which changes the bias needed for resonance. Half filling overstates the charge at this bias: balancing inflow from the emitter against escape gives a filling $\Gamma_L/\Gamma\simeq0.11$, and the same sheet estimate then gives about 6 meV. Both values are only orders of magnitude: spreading the charge over the well lowers them by about a fifth, and weaker screening in the contacts raises them. The parabolic numbers therefore isolate the effect of the mass step and do not predict a measured linewidth. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
masses: well 0.067, barrier 0.092 m_e; ratio r = 0.7283
V0 = 250 meV; well 5.0 nm; each barrier 5.0 nm
main in-plane energy = 30 meV, k = 0.2297 1/nm
closed well, k=0: E_z = 75.800 meV, P = 0.1310
  q = 0.3651 1/nm, kappa = 0.6486 1/nm, eta = 1.2937
  leading-order width = 0.2695 meV
closed well, main k: E_z = 74.717 meV, P = 0.1349
  q = 0.3625 1/nm, kappa = 0.6353 1/nm, eta = 1.2763
  leading-order width = 0.3051 meV
2D grid: E_z = 75.791, 74.708 meV; P(k=0) = 0.1310
grid halving shifts E_z(k=0) by 0.0273 meV
poles: in-plane energy, V_eff, E_z, width (all meV)
     0  250.000  75.765  0.2694
    10  247.283  75.406  0.2807
    20  244.565  75.044  0.2926
    30  241.848  74.678  0.3050
level slope: pole -0.03570, formula -0.03560
level shift at main k = -1.086 meV
width ratio at main k = 1.1323; exponent alone 1.1422
lifetime: 2.444 ps at k=0, 2.158 ps at main k
transmission FWHM = 0.2694, 0.3050 meV
T at E_z of the k=0 peak: 1.0000 at k=0, 0.0205 at main k
width ratio for b = 3, 5, 8 nm: 1.0746, 1.1323, 1.2263
width-formula error for b = 3, 5, 8 nm: 0.110, 0.035, 0.002 %
balance thickness (leading order) = 0.315 nm, kappa*b = 0.205
equal masses: shift = 1.4e-14 meV
barrier mass 0.050: shift = 1.538 meV, width ratio 0.8892
two-band estimate, gaps 1.42, 1.8 eV: E_z(k=0) = 76.910 meV
  shift at main k = -2.721 meV
  width = 0.3548 meV at k=0, 0.3436 meV at main k; ratio 0.9685
bias = 0.1115 V, field = 0.0744 MV/cm
  biased E_z(k=0) = 19.176 meV, width 0.3497 meV
  shift at main k = -1.119 meV, width ratio 1.1371
  doubling slices shifts the pole by 0.00000 meV
contact: n = 1e+18 cm^-3, E_F = 54.42 meV, kT(77 K) = 6.64 meV
thermal factor over barrier = 1.6e-13
collision width: 0.173 meV (77 K, 1e5 cm2/Vs), 3.46 meV (300 K, 5e3 cm2/Vs)
one monolayer (0.283 nm) wider well: -4.65 meV
stored charge 4.93e+11 cm^-2 (half filling) raises the well by 25.9 meV
```
